# Density-independent Thomas-Fermi screening in a two-dimensional metal: test program

```python
"""
Result under test: a spin-degenerate, single-valley parabolic 2D metal at T = 0
has the Thomas-Fermi screening wavevector q_TF = 2 m / kappa (Hartree units),
that is 2 m e^2 / (kappa hbar^2) in Gaussian units, whatever its density.
Static screening divides a potential of wavevector q by 1 + q_TF / q.

mass: effective mass / electron mass; kappa: mean of the two dielectric constants
density: electrons per area; k_fermi, e_fermi: Fermi wavevector and energy
dos: density of states dn/dmu of the ideal sheet at T = 0
All internal quantities are in Hartree atomic units unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, ellipkm1, expit

BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE_MEV = sc.physical_constants["Hartree energy in eV"][0] * 1e3
KELVIN = sc.k / sc.e * 1e3 / HARTREE_MEV      # k_B times 1 K, in hartree
PER_CM2 = 1e-14 * BOHR_NM**2                  # 1 cm^-2 in bohr^-2


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# Rough typical parameters of a GaAs/AlGaAs heterojunction
mass = 0.067
kappa_below, kappa_above = 13.0, 12.0
density_cm2 = 3e11
alpha_per_ev = 0.6                            # nonparabolicity coefficient
period_nm, external_mev, gate_nm = 100.0, 5.0, 100.0

kappa = (kappa_below + kappa_above) / 2
density = density_cm2 * PER_CM2
dos = mass / np.pi
q_tf = 2 * mass / kappa
k_fermi = np.sqrt(2 * np.pi * density)
e_fermi = np.pi * density / mass
q = 2 * np.pi / period_nm * BOHR_NM

# The same wavevector evaluated in SI units
q_tf_si = (mass * sc.m_e * sc.e**2
           / (2 * np.pi * sc.epsilon_0 * kappa * sc.hbar**2))
assert close(q_tf_si * 1e-9, q_tf / BOHR_NM, 1e-6)


# Density of states by explicit counting of plane waves in a periodic box
def states_below(energy, side):
    radius2 = 2 * mass * energy * (side / (2 * np.pi))**2
    index = np.arange(-int(np.sqrt(radius2)), int(np.sqrt(radius2)) + 1)
    return 2 * np.sum(2 * np.floor(np.sqrt(radius2 - index**2)) + 1)


box_side = 5e4 / BOHR_NM                      # 50 micrometres
counted_q = []
for trial_cm2 in (1e11, 3e11, 1e12):
    trial_density = trial_cm2 * PER_CM2
    low = brentq(lambda e: states_below(e, box_side) / box_side**2
                 - trial_density, 1e-6, 1e-2)
    high = 1.5 * low
    added = states_below(high, box_side) - states_below(low, box_side)
    counted_dos = added / box_side**2 / (high - low)
    counted_q.append((trial_cm2, 2 * np.pi * counted_dos / kappa))
    assert close(counted_q[-1][1], q_tf, 1e-3)   # lattice-count noise
    assert close(low, np.pi * trial_density / mass, 1e-3)


# Poisson equation across the stack, grounded at both ends of the grid
def solve_poisson(step, n_below, n_above, eps_below, eps_above, charge,
                  response=0.0):
    cell = np.r_[np.full(n_below, eps_below), np.full(n_above, eps_above)]
    diagonal = (cell[:-1] + cell[1:]) * (1 / step + q**2 * step / 2)
    diagonal[n_below - 1] += 4 * np.pi * response
    bands = np.zeros((3, diagonal.size))
    bands[0, 1:] = -cell[1:-1] / step
    bands[1] = diagonal
    bands[2, :-1] = -cell[1:-1] / step
    return solve_banded((1, 1), bands, 4 * np.pi * charge)


step = 0.05 / BOHR_NM
n_far = 5000                                  # 250 nm on each side
sheet = n_far - 1
source = np.zeros(2 * n_far - 1)
source[sheet] = 1.0
in_plane = solve_poisson(step, n_far, n_far, kappa_below, kappa_above, source)
assert close(in_plane[sheet], 2 * np.pi / (kappa * q), 1e-5)

# A source 20 nm above the sheet, without and with the electron response
remote = np.zeros(2 * n_far - 1)
remote[sheet + 400] = 1.0
bare = solve_poisson(step, n_far, n_far, kappa_below, kappa_above, remote)
screened = solve_poisson(step, n_far, n_far, kappa_below, kappa_above, remote,
                         response=dos)
solved_ratio = screened[sheet] / bare[sheet]
assert close(solved_ratio, 1 / (1 + q_tf / q), 1e-5)


# A grounded gate above the sheet
def gate_factor(distance):
    return ((kappa_below + kappa_above)
            / (kappa_below + kappa_above / np.tanh(q * distance)))


near_source = np.zeros(n_far + 400 - 1)
near_source[sheet] = 1.0
near_gate = solve_poisson(step, n_far, 400, kappa_below, kappa_above,
                          near_source)
assert close(near_gate[sheet] * kappa * q / (2 * np.pi),
             gate_factor(400 * step), 1e-5)


# Static Lindhard response relative to dos, by principal-value quadrature
def lindhard_numeric(s):                      # s = wavevector / k_fermi
    if s < 2:
        integral = quad(lambda x: np.sqrt(max(1 - x * x, 0.0)), -1, 1,
                        weight="cauchy", wvar=-s / 2, limit=500)[0]
    else:
        integral = quad(lambda x: np.sqrt(max(1 - x * x, 0.0)) / (x + s / 2),
                        -1, 1, limit=500)[0]
    return 2 * integral / (np.pi * s)


def lindhard_formula(s):
    return 1.0 if s <= 2 else 1 - np.sqrt(1 - 4 / s**2)


for s in (0.3, 1.0, 1.9, 2.5, 4.0):
    assert close(lindhard_numeric(s), lindhard_formula(s), 1e-5)


# Temperature: solve for mu at fixed density, then differentiate n(mu)
def fermi_integral(eta):
    return quad(lambda x: expit(eta - x), 0, max(eta, 0) + 60,
                points=[max(eta, 1.0)], epsabs=1e-12, epsrel=1e-12,
                limit=500)[0]


thermal = {}
for kelvin in (4.2, 77.0, 300.0):
    reduced = e_fermi / (kelvin * KELVIN)
    eta = brentq(lambda t: fermi_integral(t) - reduced, -20, 60)
    slope = (fermi_integral(eta + 1e-3) - fermi_integral(eta - 1e-3)) / 2e-3
    thermal[kelvin] = 1 - np.exp(-reduced)
    assert close(slope, thermal[kelvin], 1e-5)


# Exchange: self-energy at the Fermi circle from the bare Coulomb interaction
def exchange_mu(n):
    kf = np.sqrt(2 * np.pi * n)
    integral = quad(lambda x: 4 * x / (1 + x)
                    * ellipkm1(((1 - x) / (1 + x))**2), 0, 1,
                    epsabs=1e-11, limit=500)[0]
    return -kf * integral / (2 * np.pi * kappa)


assert close(exchange_mu(density), -2 * k_fermi / (np.pi * kappa), 1e-6)
dn = 1e-3 * density
mu_slope = 1 / dos + (exchange_mu(density + dn)
                      - exchange_mu(density - dn)) / (2 * dn)
exchange_factor = 1 / (1 - q_tf / (np.pi * k_fermi))
assert exchange_factor > 0
assert close(1 / (dos * mu_slope), exchange_factor, 1e-4)

# Nonparabolic band: invert the dispersion numerically
alpha = alpha_per_ev * HARTREE_MEV / 1e3


def nonparabolic_mu(n):
    return brentq(lambda e: e * (1 + alpha * e) - np.pi * n / mass,
                  0, 1, xtol=1e-16, rtol=1e-14)


band_factor = np.sqrt(1 + 4 * alpha * e_fermi)
numeric_dos = 2 * dn / (nonparabolic_mu(density + dn)
                        - nonparabolic_mu(density - dn))
assert close(numeric_dos / dos, band_factor, 1e-5)

# Finite thickness: lowest states in a triangular well with a hard wall
field = 2 * np.pi * density / kappa_below     # half of the full sheet field
n_well = 2000                                 # 100 nm
z = step * np.arange(1, n_well + 1)
levels, waves = eigh_tridiagonal(1 / (mass * step**2) + field * z,
                                 np.full(n_well - 1, -0.5 / (mass * step**2)),
                                 select="i", select_range=(0, 1))
profile = waves[:, 0]**2
profile /= profile.sum()
mean_depth = np.sum(profile * z)
subband_gap = levels[1] - levels[0]
airy = -ai_zeros(2)[0]
well_length = (1 / (2 * mass * field))**(1 / 3)
assert close(subband_gap, field * well_length * (airy[1] - airy[0]), 1e-3)
assert close(mean_depth, 2 * airy[0] * well_length / 3, 1e-3)
assert subband_gap > e_fermi                  # constant-field well only: second subband empty at T = 0
form_factor = profile @ np.exp(-q * np.abs(z[:, None] - z[None, :])) @ profile
spread = np.zeros(2 * n_far - 1)
spread[n_far:n_far + n_well] = profile
spread_potential = solve_poisson(step, n_far, n_far, kappa, kappa, spread)
assert close(np.sum(spread * spread_potential) * kappa * q / (2 * np.pi),
             form_factor, 1e-5)


# Worked example
def screened_mev(factor=1.0):
    return external_mev / (1 + factor * q_tf / q)


ideal_mev = screened_mev()
ripple_cm2 = dos * ideal_mev / HARTREE_MEV / PER_CM2
assert q < 2 * k_fermi and ideal_mev / HARTREE_MEV < e_fermi

print(f"effective mass: {mass:.3f} electron masses")
print(f"dielectric constants below, above, mean: "
      f"{kappa_below:.1f}, {kappa_above:.1f}, {kappa:.2f}")
print(f"electron density: {density_cm2:.2e} cm^-2")
print(f"density of states: {dos / HARTREE_MEV / PER_CM2:.3e} cm^-2 meV^-1")
print(f"q_TF: {q_tf:.5f} bohr^-1")
print(f"q_TF: {q_tf / BOHR_NM:.4f} nm^-1")
print(f"1/q_TF: {BOHR_NM / q_tf:.3f} nm")
for trial_cm2, value in counted_q:
    print(f"q_TF from counted states at {trial_cm2:.0e} cm^-2: "
          f"{value / BOHR_NM:.4f} nm^-1")
print(f"Fermi wavevector: {k_fermi / BOHR_NM:.4f} nm^-1")
print(f"2 k_F: {2 * k_fermi / BOHR_NM:.4f} nm^-1")
print(f"Fermi energy: {e_fermi * HARTREE_MEV:.2f} meV")
print(f"Lindhard response at 3 k_F / value at q=0: {lindhard_formula(3):.4f}")
print(f"ripple period: {period_nm:.1f} nm")
print(f"ripple wavevector: {q / BOHR_NM:.5f} nm^-1")
print(f"q_TF/q: {q_tf / q:.4f}")
print(f"screening divisor 1+q_TF/q: {1 + q_tf / q:.4f}")
print(f"screened/bare from Poisson solver: {solved_ratio:.5f}")
print(f"external amplitude: {external_mev:.2f} meV")
print(f"screened amplitude, ideal sheet: {ideal_mev:.3f} meV")
print(f"density ripple amplitude: {ripple_cm2:.3e} cm^-2")
print(f"density ripple / mean density: {ripple_cm2 / density_cm2:.4f}")
for kelvin, factor in thermal.items():
    print(f"thermal factor on q_TF at {kelvin:.1f} K: {factor:.4f}")
    print(f"screened amplitude at {kelvin:.1f} K: "
          f"{screened_mev(factor):.3f} meV")
print(f"q_TF/(pi k_F): {q_tf / (np.pi * k_fermi):.4f}")
print(f"exchange factor on q_TF: {exchange_factor:.3f}")
print(f"screened amplitude with exchange: "
      f"{screened_mev(exchange_factor):.3f} meV")
print(f"well field: {field * HARTREE_MEV / BOHR_NM * 10:.2f} kV/cm")
print(f"mean depth of electrons: {mean_depth * BOHR_NM:.2f} nm")
print(f"subband spacing: {subband_gap * HARTREE_MEV:.2f} meV")
print(f"thickness form factor at ripple wavevector: {form_factor:.4f}")
print(f"screened amplitude with thickness: "
      f"{screened_mev(form_factor):.3f} meV")
print(f"nonparabolicity coefficient: {alpha_per_ev:.2f} eV^-1")
print(f"nonparabolic factor on q_TF: {band_factor:.4f}")
print(f"gate distance: {gate_nm:.1f} nm")
print(f"fractional loss of q_TF/q from gate: "
      f"{1 - gate_factor(gate_nm / BOHR_NM):.2e}")
print("all assertions hold")
```

Running it gives:

```
effective mass: 0.067 electron masses
dielectric constants below, above, mean: 13.0, 12.0, 12.50
electron density: 3.00e+11 cm^-2
density of states: 2.799e+10 cm^-2 meV^-1
q_TF: 0.01072 bohr^-1
q_TF: 0.2026 nm^-1
1/q_TF: 4.936 nm
q_TF from counted states at 1e+11 cm^-2: 0.2026 nm^-1
q_TF from counted states at 3e+11 cm^-2: 0.2026 nm^-1
q_TF from counted states at 1e+12 cm^-2: 0.2026 nm^-1
Fermi wavevector: 0.1373 nm^-1
2 k_F: 0.2746 nm^-1
Fermi energy: 10.72 meV
Lindhard response at 3 k_F / value at q=0: 0.2546
ripple period: 100.0 nm
ripple wavevector: 0.06283 nm^-1
q_TF/q: 3.2241
screening divisor 1+q_TF/q: 4.2241
screened/bare from Poisson solver: 0.23673
external amplitude: 5.00 meV
screened amplitude, ideal sheet: 1.184 meV
density ripple amplitude: 3.313e+10 cm^-2
density ripple / mean density: 0.1104
thermal factor on q_TF at 4.2 K: 1.0000
screened amplitude at 4.2 K: 1.184 meV
thermal factor on q_TF at 77.0 K: 0.8012
screened amplitude at 77.0 K: 1.395 meV
thermal factor on q_TF at 300.0 K: 0.3394
screened amplitude at 300.0 K: 2.387 meV
q_TF/(pi k_F): 0.4697
exchange factor on q_TF: 1.886
screened amplitude with exchange: 0.706 meV
well field: 20.88 kV/cm
mean depth of electrons: 10.10 nm
subband spacing: 23.68 meV
thickness form factor at ripple wavevector: 0.7485
screened amplitude with thickness: 1.465 meV
nonparabolicity coefficient: 0.60 eV^-1
nonparabolic factor on q_TF: 1.0128
gate distance: 100.0 nm
fractional loss of q_TF/q from gate: 3.35e-06
all assertions hold
```
